# Why transverse spin current dephases in a clean ferromagnet: a program that tests the result

```python
"""
Transverse spin current in a clean ferromagnet: dephasing without relaxation.

Result under test: electrons enter a ferromagnet (depth x > 0) from a normal
metal, spin-polarized perpendicular to the magnetization.  Per unit incident
current the complex transverse spin current is
    C(x) = (1/KN^2) * integral_0^{KN^2} du f(u) exp(i (ku - conj(kd)) x)
and for large x
    C(x) -> 2i f(0) KU KD / (KN^2 (KU-KD) x) * exp(i (KU-KD) x).
Symbols: u = squared in-plane wave vector; KU, KD = majority and minority Fermi
wave vectors; KN = that of the normal metal; k, ku, kd = normal components,
sqrt(K^2-u), positive imaginary if evanescent; f = interface weight;
ratio = longitudinal/transverse mass ratio of the minority band (1 = isotropic).
Lengths in nm, energies in eV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp

GL_X, GL_W = np.polynomial.legendre.leggauss(16)


def normal_components(u, metal):
    KU, KD, KN, ratio = metal
    k = np.sqrt(KN**2 - u + 0j)
    ku = np.sqrt(KU**2 - u + 0j)
    kd_conj = np.conj(np.sqrt(KD**2 - ratio * u + 0j))
    return k, ku, kd_conj


def interface_weight(u, metal):
    k, ku, kdc = normal_components(u, metal)
    return 2 * k * (ku + kdc) / ((k + ku) * (k + kdc))


def channel_nodes(metal, panels):
    """Composite Gauss nodes in u; the sin^2 map removes square-root edges."""
    KU, KD, KN, ratio = metal
    top = KN**2
    edges = sorted({0.0, min(KD**2 / ratio, top), min(KU**2, top), top})
    borders = np.linspace(0, np.pi / 2, panels + 1)
    half = (borders[1] - borders[0]) / 2
    theta = (borders[:-1, None] + half * (1 + GL_X)).ravel()
    wt = np.tile(half * GL_W, panels)
    us, ws = [], []
    for a, b in zip(edges[:-1], edges[1:]):
        us.append(a + (b - a) * np.sin(theta)**2)
        ws.append(wt * (b - a) * np.sin(2 * theta))
    return np.concatenate(us), np.concatenate(ws)


def spin_current(x, metal, refine=1, part="all"):
    u, w = channel_nodes(metal, refine * (40 + int(3 * x)))
    k, ku, kdc = normal_components(u, metal)
    values = w * interface_weight(u, metal) * np.exp(1j * (ku - kdc) * x)
    rim = metal[1]**2 / metal[3]
    if part == "propagating":
        values = values[u < rim]
    if part == "evanescent":
        values = values[u > rim]
    return values.sum() / metal[2]**2


def phase_slope(u, metal):
    k, ku, kdc = normal_components(u, metal)
    return 0.5 * (metal[3] / kdc - 1 / ku)


def endpoint_terms(metal):
    """Coefficients of 1/x and 1/x^2 multiplying exp(i(KU-KD)x)."""
    h = 0.05
    g = lambda u: interface_weight(u, metal) / phase_slope(u, metal)
    dg = (g(h) - g(-h)) / (2 * h)
    return 1j * g(0.0) / metal[2]**2, -dg / phase_slope(0.0, metal) / metal[2]**2


def two_terms(x, metal):
    c1, c2 = endpoint_terms(metal)
    return (c1 / x + c2 / x**2) * np.exp(1j * (metal[0] - metal[1]) * x)


# ---------- model parameters (illustrative, not fitted to a real metal) ----------
hb2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
E_up, exchange, E_normal = 4.0, 1.5, 7.0
E_dn = E_up - exchange
KU, KD, KN = (np.sqrt(E / hb2m) for E in (E_up, E_dn, E_normal))
metal = (KU, KD, KN, 1.0)
dK = KU - KD
period = 2 * np.pi / dK
f0 = interface_weight(0.0, metal).real
amplitude = 2 * f0 * KU * KD / (KN**2 * dK)                  # nm

# ---------- channel current from the Schroedinger equation ----------
depths = np.array([1.5, 1.0, 0.5])


def integrate_wave(K, u):
    kin = np.sqrt(K**2 - u + 0j)
    k = np.sqrt(KN**2 - u)
    opts = dict(method="DOP853", rtol=1e-10, atol=1e-12)
    start = np.exp(1j * kin * 2.0) * np.array([1, 1j * kin])
    inside = solve_ivp(lambda s, y: [y[1], -(K**2 - u) * y[0]], (2.0, 0.0),
                       start, t_eval=np.append(depths, 0.0), **opts)
    outside = solve_ivp(lambda s, y: [y[1], -k**2 * y[0]], (0.0, -1.0),
                        inside.y[:, -1], **opts)
    psi, dpsi = outside.y[:, -1]
    incident = 0.5 * (psi + dpsi / (1j * k)) * np.exp(1j * k)
    return inside.y[:, :-1] / incident


for u in (30.0, 80.0):            # both spins propagate; minority evanescent
    (pu, dpu), (pd, dpd) = integrate_wave(KU, u), integrate_wave(KD, u)
    k, ku, kdc = normal_components(u, metal)
    current = (np.conj(pd) * (-1j * dpu) + 1j * np.conj(dpd) * pu) / (2 * k)
    formula = interface_weight(u, metal) * np.exp(1j * (ku - kdc) * depths)
    assert np.max(np.abs(current - formula)) < 1e-6
    if u < KD**2:
        channel_moduli = np.abs(current)
        assert np.ptp(channel_moduli) < 1e-6      # no decay in one channel

# ---------- torque balance: lost current = precession torque ----------
x0, h = 3.0, 1e-3
u, w = channel_nodes(metal, 100)
k, ku, kdc = normal_components(u, metal)
density = np.sum(w * 2 * k / ((k + ku) * (k + kdc))
                 * np.exp(1j * (ku - kdc) * x0)) / KN**2
slope = (spin_current(x0 + h, metal) - spin_current(x0 - h, metal)) / (2 * h)
assert abs(slope - 1j * (KU**2 - KD**2) * density) < 1e-5

# ---------- weak exchange: classical precession average 2 E3(-ia) ----------
eps, K0 = 1e-4, 10.0
weak = (K0 * (1 + eps), K0 * (1 - eps), K0, 1.0)
for a in (2.0, 10.0):
    classical = 2 * complex(mp.expint(3, -1j * a))
    assert abs(spin_current(a / (2 * K0 * eps), weak) - classical) < 2e-3

# ---------- algebraic law and the minority rim ----------
c1, c2 = endpoint_terms(metal)
onset = abs(c2 / c1)
far = spin_current(40.0, metal)
assert abs(far / two_terms(40.0, metal) - 1) < 0.01
lead = 1j * amplitude / 2000.0 * np.exp(1j * dK * 2000.0)
assert abs(spin_current(2000.0, metal) / lead - 1) < 0.005

X = 5000.0
k_rim = np.sqrt(KU**2 - KD**2)
f_rim = interface_weight(KD**2, metal)
rim = 2 * f_rim * np.exp(1j * k_rim * X) / (X * KN)**2
assert abs(spin_current(X, metal, part="evanescent") / rim - 1) < 0.02
miss_all = abs(spin_current(X, metal) - two_terms(X, metal)) / abs(rim)
miss_prop = abs(spin_current(X, metal, part="propagating")
                - two_terms(X, metal)) / abs(rim)
assert miss_all < 0.2 and abs(miss_prop - 1) < 0.2

rng = np.random.default_rng(1)
uc = rng.uniform(-300, 300, 5000) + 1j * rng.uniform(1e-3, 300, 5000)
assert np.all((np.sqrt(KU**2 - uc) - np.sqrt(KD**2 - uc)).imag > 0)

# ---------- small injector sphere: extra x^(-3/2) term ----------
small = (KU, KD, 6.0, 1.0)
xs = 3000.0
_, kue, kde = normal_components(36.0, small)
slope_e = phase_slope(36.0, small)
edge = (np.sqrt(np.pi) * (1 / kue + 1 / kde) * np.exp(-0.75j * np.pi)
        / (slope_e * xs)**1.5 * np.exp(1j * (kue - kde) * xs) / 36.0)
assert abs((spin_current(xs, small) - two_terms(xs, small)) / edge - 1) < 0.08

# ---------- general stationary point: a saddle, from a 2D sum ----------
q = np.linspace(-5, 5, 2001)
qa, qb = q[:, None]**2, q[None, :]**2
ra, rb, xg = 1.2, 0.6, 1000.0
span = np.sqrt(KU**2 - qa - qb) - np.sqrt(KD**2 - ra * qa - rb * qb)
total = np.sum(np.exp(-(qa + qb) / 1.5**2 + 1j * (span - dK) * xg))
total *= (q[1] - q[0])**2
ha, hb = ra / KD - 1 / KU, rb / KD - 1 / KU
signature = np.sign(ha) + np.sign(hb)
saddle = (2 * np.pi / (xg * np.sqrt(abs(ha * hb)))
          * np.exp(0.25j * np.pi * signature))
assert signature == 0 and abs(total / saddle - 1) < 0.04

# ---------- nesting: matched curvatures slow the decay ----------
nested = (KU, KD, KN, KD / KU)
quartic = (1 / KD - 1 / KU) / (8 * KU**2)
slow = (f0 / KN**2 * 0.5 * np.sqrt(np.pi / (quartic * X))
        * np.exp(1j * (dK * X + np.pi / 4)))
assert abs(spin_current(X, nested) / slow - 1) < 0.06


# ---------- echo: reverse the magnetization halfway ----------
def transmission(u, layers):
    k = np.sqrt(KN**2 - u + 0j)
    psi, dpsi = np.ones_like(k), 1j * k
    for K, d in reversed(layers):
        p = np.sqrt(K**2 - u + 0j)
        c, s = np.cos(p * d), np.sin(p * d)
        psi, dpsi = c * psi - s / p * dpsi, p * s * psi + c * dpsi
    return 2 / (psi + dpsi / (1j * k))


L = 5.0
u, w = channel_nodes(metal, 400)
w = w / KN**2


def film_polarization(up_layers, down_layers):
    tu, td = transmission(u, up_layers), transmission(u, down_layers)
    charge = np.sum(w * (abs(tu)**2 + abs(td)**2)) / 2
    return abs(np.sum(w * tu * np.conj(td))) / charge


pol_uniform = film_polarization([(KU, 2 * L)], [(KD, 2 * L)])
pol_echo = film_polarization([(KU, L), (KD, L)], [(KD, L), (KU, L)])
assert abs(pol_echo - 1) < 1e-6 and pol_uniform < 0.3

# ---------- sizes of neglected effects ----------
kT = const.k * 300.0 / const.e
phase_rate = abs(KU / (2 * E_up) - KD / (2 * E_dn))          # 1/(eV nm)
L_T = 1 / (np.pi * kT * phase_rate)
energy = np.linspace(-30 * kT, 30 * kT, 6001)
window = 1 / (4 * kT * np.cosh(energy / (2 * kT))**2)


def thermal_factor(x):
    return (x / L_T) / np.sinh(x / L_T)


ph = np.sqrt((E_up + energy) / hb2m) - np.sqrt((E_dn + energy) / hb2m)
direct = abs(np.sum(window * np.exp(1j * ph * 30.0))) * (energy[1] - energy[0])
assert abs(direct - thermal_factor(30.0)) < 0.01

mfp_up, mfp_dn = 10.0, 1.0
L_coh = 2 / (1 / mfp_up + 1 / mfp_dn)
C10 = spin_current(10.0, metal)
shift = abs(spin_current(10.0, metal, refine=2) - C10)
assert shift < 1e-8
mass_low = abs(spin_current(10.0, (KU, KD, KN, 0.9)) / C10)
mass_high = abs(spin_current(10.0, (KU, KD, KN, 1.1)) / C10)
evan_share = abs(spin_current(1.0, metal, part="evanescent")
                 / spin_current(1.0, metal))

# ---------- printed numbers ----------
print(f"majority band depth            {E_up:.2f} eV")
print(f"exchange splitting             {exchange:.2f} eV")
print(f"minority band depth            {E_dn:.2f} eV")
print(f"normal-metal band depth        {E_normal:.2f} eV")
print(f"KU                             {KU:.3f} 1/nm")
print(f"KD                             {KD:.3f} 1/nm")
print(f"KN                             {KN:.3f} 1/nm")
print(f"KU-KD                          {dK:.3f} 1/nm")
print(f"precession period, normal inc. {period:.3f} nm")
print(f"wave number at minority rim    {k_rim:.3f} 1/nm")
print(f"interface weight f(0)          {f0:.4f}")
print(f"envelope coefficient A in A/x  {amplitude:.4f} nm")
print(f"onset depth of 1/x law         {onset:.3f} nm")
print(f"one channel, u=30/nm^2: |j| at 0.5 nm {channel_moduli[2]:.6f}")
print(f"one channel, u=30/nm^2: |j| at 1.5 nm {channel_moduli[0]:.6f}")
print("depth nm | Re C | Im C | |C| | A/x")
for x in (0.0, 1.0, 2.0, 5.0, 10.0, 20.0, 40.0):
    C = spin_current(x, metal)
    env = f"{amplitude / x:.5f}" if x > 0 else "-"
    print(f"{x:5.1f} {C.real:9.5f} {C.imag:9.5f} {abs(C):8.5f} {env}")
print(f"shift of C(10 nm), mesh doubled {shift:.1e}")
print(f"misfit at 5000 nm / rim term, all waves   {miss_all:.3f}")
print(f"misfit at 5000 nm / rim term, propagating {miss_prop:.3f}")
print(f"film thickness for echo        {2 * L:.1f} nm")
print(f"transmitted polarization, uniform film  {pol_uniform:.4f}")
print(f"transmitted polarization, reversed half {pol_echo:.6f}")
print(f"thermal length at 300 K        {L_T:.1f} nm")
print(f"thermal factor at 10 nm        {thermal_factor(10.0):.4f}")
print(f"rough mean free path, majority {mfp_up:.1f} nm")
print(f"rough mean free path, minority {mfp_dn:.1f} nm")
print(f"coherence length from these    {L_coh:.2f} nm")
print(f"scattering factor at 1 nm      {np.exp(-1 / L_coh):.3f}")
print(f"scattering factor, one period  {np.exp(-period / L_coh):.3f}")
print(f"scattering factor at 10 nm     {np.exp(-10 / L_coh):.4f}")
print(f"|C(10 nm)| change, mass ratio 0.9  x {mass_low:.3f}")
print(f"|C(10 nm)| change, mass ratio 1.1  x {mass_high:.3f}")
print(f"mass ratio for nesting, KD/KU  {KD / KU:.4f}")
print(f"evanescent part / total at 1 nm {evan_share:.4f}")
print("all good")
```

Printed output:

```
majority band depth            4.00 eV
exchange splitting             1.50 eV
minority band depth            2.50 eV
normal-metal band depth        7.00 eV
KU                             10.246 1/nm
KD                             8.100 1/nm
KN                             13.555 1/nm
KU-KD                          2.146 1/nm
precession period, normal inc. 2.928 nm
wave number at minority rim    6.275 1/nm
interface weight f(0)          0.9650
envelope coefficient A in A/x  0.4063 nm
onset depth of 1/x law         1.470 nm
one channel, u=30/nm^2: |j| at 0.5 nm 0.937830
one channel, u=30/nm^2: |j| at 1.5 nm 0.937830
depth nm | Re C | Im C | |C| | A/x
  0.0   0.52852  -0.22440  0.57418 -
  1.0  -0.23442   0.06269  0.24266 0.40630
  2.0   0.08992  -0.13404  0.16140 0.20315
  5.0   0.06592  -0.03944  0.07682 0.08126
 10.0  -0.02502  -0.03120  0.03999 0.04063
 20.0   0.01836   0.00850  0.02023 0.02031
 40.0   0.00841  -0.00568  0.01015 0.01016
shift of C(10 nm), mesh doubled 7.7e-17
misfit at 5000 nm / rim term, all waves   0.028
misfit at 5000 nm / rim term, propagating 1.001
film thickness for echo        10.0 nm
transmitted polarization, uniform film  0.1042
transmitted polarization, reversed half 1.000000
thermal length at 300 K        36.3 nm
thermal factor at 10 nm        0.9875
rough mean free path, majority 10.0 nm
rough mean free path, minority 1.0 nm
coherence length from these    1.82 nm
scattering factor at 1 nm      0.577
scattering factor, one period  0.200
scattering factor at 10 nm     0.0041
|C(10 nm)| change, mass ratio 0.9  x 1.792
|C(10 nm)| change, mass ratio 1.1  x 0.684
mass ratio for nesting, KD/KU  0.7906
evanescent part / total at 1 nm 0.0269
all good
```
